**Double-barrier Fano factor: counting, wave matching and neglected effects**

For a level with escape widths $G_L$ and $G_R$ inside a wide bias window, the Fano factor $F=S/(2eI)$ is $(G_L^2+G_R^2)/(G_L+G_R)^2$, where $I$ is the current and $S$ its one-sided zero-frequency noise. The program asserts the finite-window formula against quadrature, and the counting formula against time evolution of a fermion chain. It solves a biased GaAs/AlGaAs double barrier by wave matching and asserts the widths, line shape, current and Fano factor within stated tolerances. The widths are 0.1010 and 0.0794 meV, and both the formula and the computed transmission give $F=0.507$. A counting generator confirms the two-step rate result and the charging correction within the rate model. If the escape widths are held fixed and the level follows the well potential one to one, well charging raises $F$ to 0.652; the response of the widths to the well potential is left out and would change this value. The thermal formula gives 0.657 at 77 K without charging.

## Numerical check

```python
# Result under test: a level with escape widths GL, GR (G = GL + GR), well inside
# a wide bias window, has Fano factor F = S/(2 e I) = (GL^2 + GR^2)/(GL + GR)^2.
# T(E) = GL GR/((E-E0)^2 + G^2/4) is its transmission; E0 is the level energy.
# Energies are in eV and lengths in nm inside the program unless a name says otherwise.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, simpson
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq


def fano(gl, gr):
    return (gl**2 + gr**2) / (gl + gr)**2


def fano_window(gl, gr, below, above):
    """Zero-temperature F for a window from E0-below to E0+above."""
    g = gl + gr
    lo, hi = -2 * below / g, 2 * above / g
    edge = hi / (1 + hi**2) - lo / (1 + lo**2)
    return 1 - 2 * gl * gr / g**2 * (1 + edge / (np.arctan(hi) - np.arctan(lo)))


def fano_quadrature(gl, gr, below, above):
    def trans(e):
        return gl * gr / (e**2 + (gl + gr)**2 / 4)
    mean = noise = 0.0
    for a, b in ((-below, 0), (0, above)):
        mean += quad(trans, a, b, limit=200, epsabs=1e-12)[0]
        noise += quad(lambda e: trans(e) * (1 - trans(e)), a, b,
                      limit=200, epsabs=1e-12)[0]
    return noise / mean


# ---- Breit-Wigner integrals over finite, wide, narrow and one-sided windows
for gl, gr, below, above in ((1, 2, 4, 9), (0.7, 0.3, 0.2, 3), (1, 1, 50, 50)):
    assert abs(fano_window(gl, gr, below, above)
               - fano_quadrature(gl, gr, below, above)) < 1e-7
wide = fano_quadrature(0.6, 0.4, 50, 50)
assert abs(wide - (fano(0.6, 0.4) - 4 * 0.24 / (np.pi * 100))) < 1e-4
assert abs(fano_quadrature(0.6, 0.4, 1e-3, 1e-3) - 0.2**2) < 1e-4
assert abs(fano_quadrature(0.6, 0.4, 0, 2000) - fano(0.6, 0.4)) < 1e-3

# ---- Charge counting by time evolution: full left lead, empty dot and right lead.
# Hopping in the leads and hbar are 1; the band is much wider than the resonance.
lead, hop_l, hop_r = 300, 0.20, 0.15
hops = np.ones(2 * lead)
hops[lead - 1], hops[lead] = hop_l, hop_r
levels, modes = np.linalg.eigh(np.diag(hops, 1) + np.diag(hops, -1))


def count(time):
    block = (modes[lead + 1:] * np.exp(-1j * levels * time)) @ modes[:lead].T
    prob = block @ block.conj().T
    mean = np.trace(prob).real
    return mean, mean - np.sum(abs(prob)**2)


t1, t2 = 120.0, 280.0
first, second = count(t1), count(t2)
chain_rate = (second[0] - first[0]) / (t2 - t1)
chain_fano = (second[1] - first[1]) / (second[0] - first[0])


def chain_trans(e):
    root = np.sqrt(4 - e**2)
    self_energy = (hop_l**2 + hop_r**2) * (e - 1j * root) / 2
    return hop_l**2 * hop_r**2 * root**2 / abs(e - self_energy)**2


chain_t1 = quad(chain_trans, -2, 2, points=[0], limit=300)[0]
chain_t2 = quad(lambda e: chain_trans(e)**2, -2, 2, points=[0], limit=300)[0]
chain_gl, chain_gr = 2 * hop_l**2, 2 * hop_r**2
assert abs(chain_rate / (chain_t1 / (2 * np.pi)) - 1) < 0.01
assert abs(chain_fano - (1 - chain_t2 / chain_t1)) < 0.005
# Finite bandwidth leaves a correction of order width/bandwidth.
assert abs(chain_fano - fano(chain_gl, chain_gr)) < 0.02

# ---- Biased double barrier, solved by wave matching in thin slices
mass, height, drop, fermi = 0.067, 0.25, 0.15, 0.040
d_left, d_well, d_right, step = 5.0, 5.0, 8.0, 0.1
length = d_left + d_well + d_right
kin = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # hbar^2/(2 m_e), eV nm^2
x = (np.arange(round(length / step)) + 0.5) * step
in_barrier = (x < d_left) | (x > d_left + d_well)
pot = height * in_barrier - drop * x / length
middle = d_left + d_well / 2
cut = round(middle / step)
pot_mid = -drop * middle / length


def scatter(energy, v, m, v_in, v_out):
    """Transmission, reflection amplitude, and hbar*outflow/stored probability."""
    energy = np.atleast_1d(energy).astype(float)
    k_in = np.sqrt(mass * (energy - v_in) / kin)
    k_out = np.sqrt(mass * (energy - v_out) / kin)
    psi = np.ones(energy.size, complex)
    slope = 1j * k_out / mass                     # derivative divided by mass
    stored = np.zeros(energy.size)
    for vj, mj in zip(v[::-1], m[::-1]):
        q = np.sqrt(mj * (energy - vj) / kin + 0j)
        c, s = np.cos(q * step), np.sin(q * step)
        old = abs(psi)**2
        psi, slope = psi * c - slope * mj * s / q, slope * c + psi * q * s / mj
        stored += step * (old + abs(psi)**2) / 2
    forward = (psi + slope * mass / (1j * k_in)) / 2
    trans = k_out / k_in / abs(forward)**2
    return trans, (psi - forward) / forward, 2 * kin * k_out / mass / stored


def resonance(barrier_mass):
    """Level and widths from reflections seen at the middle of the well."""
    m = np.where(in_barrier, barrier_mass, mass)

    def mirrors(e):
        left = scatter(e, pot[:cut][::-1], m[:cut][::-1], pot_mid, 0.0)[1][0]
        right = scatter(e, pot[cut:], m[cut:], pot_mid, -drop)[1][0]
        return left, right

    def phase(e):
        left, right = mirrors(e)
        return np.angle(left * right)

    e0 = brentq(phase, 0.001, 0.039, xtol=1e-13)
    slope = (phase(e0 + 1e-5) - phase(e0 - 1e-5)) / 2e-5
    left, right = mirrors(e0)
    return e0, (1 - abs(left)**2) / slope, (1 - abs(right)**2) / slope


uniform = np.full(x.size, mass)
E0, GL, GR = resonance(mass)
G = GL + GR
F = fano(GL, GR)
assert 0.005 < E0 < 0.035


def device(e):
    return scatter(e, pot, uniform, 0.0, -drop)[0]


gr_stored = scatter(E0, pot, uniform, 0.0, -drop)[2][0]
gl_stored = scatter(E0, pot[::-1], uniform, -drop, 0.0)[2][0]
assert abs(gl_stored / GL - 1) < 0.03 and abs(gr_stored / GR - 1) < 0.03
peak = device(E0)[0]
assert abs(peak / (4 * GL * GR / G**2) - 1) < 0.02
assert abs(np.mean(device([E0 - G / 2, E0 + G / 2])) / peak - 0.5) < 0.02


def resonance_grid(top, points):
    """Energy grid dense at the level, with its integration variable and weight."""
    s = np.linspace(np.arcsinh((1e-7 - E0) / (G / 2)),
                    np.arcsinh((top - E0) / (G / 2)), points)
    return s, E0 + G / 2 * np.sinh(s), G / 2 * np.cosh(s)


s, energy, weight = resonance_grid(fermi, 4001)
trans = device(energy)
area = simpson(trans * weight, x=s)
F_device = simpson(trans * (1 - trans) * weight, x=s) / area
F_window = fano_window(GL, GR, E0, fermi - E0)
assert abs(area / (2 * np.pi * GL * GR / G) - 1) < 0.03
assert abs(F_device - F) < 0.01 and abs(F_device - F_window) < 0.01

# ---- Currents, per transverse channel and per area
hbar_ev = sc.hbar / sc.e
channel_current = 2 * sc.e * GL * GR / G / hbar_ev
channel_noise = 2 * sc.e * channel_current * F
dos = mass * sc.m_e / (np.pi * sc.hbar**2)        # per J per m^2, both spins
density = sc.e * dos * (fermi - E0) * sc.e * GL * GR / G / hbar_ev
supply_integral = simpson(trans * (fermi - energy) * weight, x=s)
density_device = sc.e * dos * supply_integral * sc.e**2 / sc.h
assert abs(density_device / density - 1) < 0.03


# ---- Temperature, summed over transverse energy, with an empty collector
def fano_thermal(temperature):
    ratio = (fermi - E0) / (sc.k * temperature / sc.e)
    occupation = 1 / (1 + np.exp(-ratio))
    return 1 - (1 - F) * (1 - occupation / np.logaddexp(0, ratio))


s, energy, weight = resonance_grid(0.10, 1501)
trans = device(energy)
transverse = np.linspace(0, 0.15, 1001)
kt77 = sc.k * 77 / sc.e
f = 1 / (1 + np.exp((energy[:, None] + transverse - fermi) / kt77))
tt = trans[:, None]
noise77 = simpson(tt * f * (1 - f) + tt * (1 - tt) * f**2, x=transverse, axis=1)
mean77 = simpson(tt * f, x=transverse, axis=1)
F77 = simpson(noise77 * weight, x=s) / simpson(mean77 * weight, x=s)
assert abs(F77 - fano_thermal(77)) < 0.01


# ---- Rate process with well charging, from its counting generator
def fano_rates(gl, gr, states, kappa):
    n = np.arange(int(np.ceil(states / (1 + kappa))) + 1)
    enter = np.maximum(gl * (states - (1 + kappa) * n), 0)
    leave = gr * n

    def growth(field):
        off = np.sqrt(enter[:-1] * leave[1:] * np.exp(field))
        return eigh_tridiagonal(-(enter + leave), off, eigvals_only=True)[-1]

    h = 0.02
    plus, zero, minus = growth(h), growth(0.0), growth(-h)
    return (plus - 2 * zero + minus) / h**2 / ((plus - minus) / (2 * h))


F_rates = fano_rates(GL / G, GR / G, 1, 0)
assert abs(F_rates - F) < 1e-3
permittivity = 12.9
capacitance = permittivity * sc.epsilon_0 * 1e9 * (1 / middle + 1 / (length - middle))
kappa = sc.e**2 * dos / capacitance
F_charged = fano(GL * (1 + kappa), GR)
assert abs(fano_rates(GL / G, GR / G, 400, kappa) - F_charged) < 0.005

# ---- Sensitivity to a heavier barrier mass
barrier_mass = 0.092
E0_heavy, GL_heavy, GR_heavy = resonance(barrier_mass)

print(f"Chain GL, GR: {chain_gl:.4f}, {chain_gr:.4f} hopping units")
print(f"Chain F, time evolution: {chain_fano:.4f}")
print(f"Chain F, energy integral: {1 - chain_t2 / chain_t1:.4f}")
print(f"Chain F, wide-window formula: {fano(chain_gl, chain_gr):.4f}")
print(f"Effective mass: {mass:.3f} electron masses")
print(f"Barrier height: {height:.2f} eV")
print(f"Left barrier, well, right barrier: {d_left:.1f}, {d_well:.1f}, {d_right:.1f} nm")
print(f"Voltage drop: {drop:.2f} V")
print(f"Mean field: {drop / length * 10:.4f} MV/cm")
print(f"Emitter Fermi energy: {fermi * 1e3:.1f} meV")
print(f"Level E0 above emitter band edge: {E0 * 1e3:.2f} meV")
print(f"Left width GL: {GL * 1e3:.4f} meV")
print(f"Right width GR: {GR * 1e3:.4f} meV")
print(f"Total width G: {G * 1e3:.4f} meV")
print(f"GL from stored probability: {gl_stored * 1e3:.4f} meV")
print(f"GR from stored probability: {gr_stored * 1e3:.4f} meV")
print(f"Level lifetime hbar/G: {hbar_ev / G * 1e12:.3f} ps")
print(f"Peak transmission, wave matching: {peak:.4f}")
print(f"Peak transmission, 4 GL GR/G^2: {4 * GL * GR / G**2:.4f}")
print(f"Integral of T, wave matching: {area * 1e3:.4f} meV")
print(f"Integral of T, formula: {2 * np.pi * GL * GR / G * 1e3:.4f} meV")
print(f"F, wide-window formula: {F:.4f}")
print(f"F, finite-window formula: {F_window:.4f}")
print(f"F, wave matching: {F_device:.4f}")
print(f"F, two-step rate process: {F_rates:.4f}")
print(f"F, narrow window on resonance: {(GL - GR)**2 / G**2:.4f}")
for multiple in (1, 10, 100):
    value = fano_window(GL, GR, multiple * G / 2, multiple * G / 2)
    print(f"F, centred window of {multiple} G: {value:.4f}")
print(f"Current per transverse channel: {channel_current * 1e9:.3f} nA")
print(f"Noise per transverse channel: {channel_noise:.3e} A^2/Hz")
print(f"Current density, formula: {density / 1e4:.1f} A/cm2")
print(f"Current density, wave matching: {density_device / 1e4:.1f} A/cm2")
for temperature in (4.2, 77, 300):
    print(f"Area F at {temperature:g} K: {fano_thermal(temperature):.4f}")
print(f"Area F at 77 K, wave matching: {F77:.4f}")
print(f"Barrier mass in sensitivity test: {barrier_mass:.3f} electron masses")
print(f"E0 with heavier barrier: {E0_heavy * 1e3:.2f} meV")
print(f"GL, GR with heavier barrier: {GL_heavy * 1e3:.4f}, {GR_heavy * 1e3:.4f} meV")
print(f"F with heavier barrier: {fano(GL_heavy, GR_heavy):.4f}")
print(f"Relative permittivity: {permittivity:.1f}")
print(f"Well capacitance per area: {capacitance * 100:.3f} uF/cm2")
print(f"Charging parameter kappa: {kappa:.3f}")
print(f"F with well charging, fixed widths: {F_charged:.4f}")
print("all good")
```

Printed output:

```
Chain GL, GR: 0.0800, 0.0450 hopping units
Chain F, time evolution: 0.5209
Chain F, energy integral: 0.5209
Chain F, wide-window formula: 0.5392
Effective mass: 0.067 electron masses
Barrier height: 0.25 eV
Left barrier, well, right barrier: 5.0, 5.0, 8.0 nm
Voltage drop: 0.15 V
Mean field: 0.0833 MV/cm
Emitter Fermi energy: 40.0 meV
Level E0 above emitter band edge: 19.36 meV
Left width GL: 0.1010 meV
Right width GR: 0.0794 meV
Total width G: 0.1804 meV
GL from stored probability: 0.1011 meV
GR from stored probability: 0.0794 meV
Level lifetime hbar/G: 3.649 ps
Peak transmission, wave matching: 0.9856
Peak transmission, 4 GL GR/G^2: 0.9857
Integral of T, wave matching: 0.2798 meV
Integral of T, formula: 0.2793 meV
F, wide-window formula: 0.5072
F, finite-window formula: 0.5057
F, wave matching: 0.5072
F, two-step rate process: 0.5071
F, narrow window on resonance: 0.0143
F, centred window of 1 G: 0.1934
F, centred window of 10 G: 0.4740
F, centred window of 100 G: 0.5040
Current per transverse channel: 21.639 nA
Noise per transverse channel: 3.517e-27 A^2/Hz
Current density, formula: 6250.2 A/cm2
Current density, wave matching: 6231.7 A/cm2
Area F at 4.2 K: 0.5158
Area F at 77 K: 0.6567
Area F at 300 K: 0.7977
Area F at 77 K, wave matching: 0.6555
Barrier mass in sensitivity test: 0.092 electron masses
E0 with heavier barrier: 12.19 meV
GL, GR with heavier barrier: 0.0285, 0.0167 meV
F with heavier barrier: 0.5340
Relative permittivity: 12.9
Well capacitance per area: 2.611 uF/cm2
Charging parameter kappa: 1.718
F with well charging, fixed widths: 0.6519
all good
```
